# Hydrogen C6 from the dipole Sternheimer equation at imaginary frequency

**Question**

I want the dispersion coefficient of two ground-state hydrogen atoms from the Casimir-Polder integral

\[
C_6=\frac{3}{\pi}\int_0^\infty \alpha(iu)^2\,du ,
\]

with \(\alpha(iu)\) computed by solving the Sternheimer equation on a radial grid. The targets, in atomic units, are \(\alpha(0)=4.5\), a tail \(1/u^2\), and \(C_6=6.499\).

I am stuck in three places. My static polarizability comes out three times too large. I do not know which grid serves both small and large \(u\), or where to cut the integral. As a stopgap I used \(\alpha(iu)\approx\alpha(0)/[1+\alpha(0)u^2]\), which has the right static value and the right tail, but its \(C_6\) is about 10 percent too high. Why is that not good enough, and how is the calculation done properly?

**Answer**

The factor of three is an angular factor, a logarithmic grid serves all \(u\), and the integral needs no cutoff. I use atomic units in the algebra (\(\hbar=m_e=e=4\pi\varepsilon_0=1\)), a fixed nucleus and no relativity. Numbers are in eV and Å.

**The radial equation**

A field \(F\cos\omega t\) along \(z\) adds \(zF\cos\omega t\) to the electron's energy. Apart from the phase \(e^{-iE_0t}\), write the first-order change of the state as \(\tfrac F2(\psi_+e^{-i\omega t}+\psi_-e^{i\omega t})\). The Schrödinger equation then gives

\[
(H-E_0\mp\omega)\psi_\pm=-z\psi_0 .
\]

The induced dipole is \(-\langle z\rangle\), so the two minus signs cancel:

\[
\alpha(\omega)=\langle\psi_0|z\left[\frac1{H-E_0-\omega}+\frac1{H-E_0+\omega}\right]z|\psi_0\rangle .
\]

At \(\omega=iu\) the two terms are complex conjugates. With excitation energies \(\omega_n\) and \(f_n=2\omega_n|z_{n0}|^2\),

\[
\alpha(iu)=2\,\mathrm{Re}\,\langle\psi_0|z\frac1{H-E_0+iu}z|\psi_0\rangle=\sum_n\frac{f_n}{\omega_n^2+u^2}, \tag{1}
\]

where the sum includes the continuum.

Now write \(\psi_0=u_0/(r\sqrt{4\pi})\) with \(u_0=2re^{-r}\). Since \(Y_{10}=\sqrt{3/4\pi}\,\cos\theta\),

\[
z\psi_0=\frac1{\sqrt3}\,\frac{g(r)}{r}\,Y_{10},\qquad g=ru_0=2r^2e^{-r}.
\]

The response has the same angular form, with \(\chi\) in place of \(g\). For \(l=1\) the centrifugal term is \(l(l+1)/2r^2=1/r^2\), and \(E_0=-\tfrac12\), so

\[
(D+iu)\chi=g,\qquad D=-\frac12\frac{d^2}{dr^2}+\frac1{r^2}-\frac1r+\frac12, \tag{2}
\]

\[
\alpha(iu)=\frac23\,\mathrm{Re}\int_0^\infty g\,\chi\,dr . \tag{3}
\]

The factor \(1/\sqrt3\) enters once from each \(z\). Using 2 instead of \(2/3\) makes the result three times too large.

**The static value**

At \(u=0\) try \(\chi_0=(r+r^2/2)u_0=(2r^2+r^3)e^{-r}\). Its second derivative is \((4-2r-4r^2+r^3)e^{-r}\), so

\[
\begin{aligned}
e^{r}D\chi_0={}&\left(-2+r+2r^2-\tfrac12r^3\right)+(2+r)\\
&-(2r+r^2)+\left(r^2+\tfrac12r^3\right)=2r^2 ,
\end{aligned}
\]

which is \(e^rg\). The lowest eigenvalue of \(D\) is the 1s–2p excitation energy, \(\tfrac12-\tfrac18=\tfrac38\). There is therefore no zero-energy bound solution to add, and \(\chi_0\) is unique. With \(\int_0^\infty r^ke^{-2r}dr=k!/2^{k+1}\),

\[
\alpha(0)=\frac23\int_0^\infty(4r^4+2r^5)e^{-2r}dr=\frac23\left(3+\frac{15}4\right)=\frac92 .
\]

**The tail**

From \(g''=(4-8r+2r^2)e^{-r}\),

\[
Dg=\left[(-2+4r-r^2)+2-2r+r^2\right]e^{-r}=2re^{-r}=u_0 .
\]

Let \(g_n\) be the overlap of \(g\) with the normalized eigenfunction \(n\) of \(D\). Then \(f_n=\tfrac23\omega_ng_n^2\), and

\[
\sum_nf_n=\frac23\int_0^\infty g\,Dg\,dr=\frac23\int_0^\infty4r^3e^{-2r}dr=1 .
\]

The next moment uses \(\omega_ng_n=\langle n|Dg\rangle=\langle n|u_0\rangle\):

\[
\begin{aligned}
\sum_nf_n\omega_n^2&=\frac23\sum_n\omega_n|\langle n|u_0\rangle|^2\\
&=\frac23\int_0^\infty\left[\frac{u_0'^2}2+\left(\frac1{r^2}-\frac1r+\frac12\right)u_0^2\right]dr .
\end{aligned}
\]

The ground state obeys \(-\tfrac12u_0''-u_0/r+\tfrac12u_0=0\). Multiplying by \(u_0\) and integrating by parts shows that all terms except \(u_0^2/r^2\) add to zero. What remains is \(\tfrac23\int_0^\infty4e^{-2r}dr=\tfrac43\).

For each transition,

\[
\frac1{u^2}-\frac1{\omega_n^2+u^2}=\frac{\omega_n^2}{u^2(\omega_n^2+u^2)},
\]

which lies between 0 and \(\omega_n^2/u^4\). Multiplying by \(f_n\) and summing gives, for every \(u>0\),

\[
\frac1{u^2}-\frac4{3u^4}<\alpha(iu)<\frac1{u^2}. \tag{4}
\]

The coefficient of the tail is the number of electrons, here one: at large \(u\) the binding no longer matters and the electron responds as if free.

**The grid**

At large \(u\), balancing \(\tfrac12d^2/dr^2\) against \(u\) gives a length \((2u)^{-1/2}\), which shrinks as \(u\) grows. A grid uniform in \(x=\ln r\) resolves short and long distances together. Put \(\chi=r^{1/2}\phi\). Since \(d/dr=r^{-1}d/dx\),

\[
\chi'=r^{-1/2}\left(\phi_x+\tfrac12\phi\right),\qquad
\chi''=r^{-3/2}\left(\phi_{xx}-\tfrac14\phi\right).
\]

Multiplying (2) by \(r^{3/2}\) gives

\[
-\frac12\phi_{xx}+\left[\frac98-r+r^2\left(\frac12+iu\right)\right]\phi=r^{3/2}g , \tag{5}
\]

and the integral in (3) becomes \(\int r^{3/2}g\,\phi\,dx\). The real part of the bracket is \(\tfrac12(r-1)^2+\tfrac58>0\), so the discretized equation has a unique solution for every \(u\), including zero.

Replace \(\phi_{xx}\) by \((\phi_{j+1}-2\phi_j+\phi_{j-1})/h^2\), set \(\phi=0\) at both ends, and solve the tridiagonal system. The integral becomes \(h\) times the sum over grid points. The difference formula has a leading error \(h^2\phi_{xxxx}/12\), so halving \(h\) divides the leading error of \(\alpha\) by four. The combination \((4\alpha_{\rm fine}-\alpha_{\rm coarse})/3\) removes it.

I took \(r\) from \(5.292\times10^{-6}\) to 21.167 Å, with 800 and then 1600 intervals. At \(u=0\) this gives

\[
\frac{4(0.66683460)-0.66684479}{3}=0.66683120\ \text{Å}^3 ,
\]

which is \(4.500000\,a_0^3\).

At other frequencies the same procedure gives the values below. In these units the limit of \(u^2\alpha\) is \(E_h^2a_0^3=109.7248\) Å³ eV², where \(E_h\) is the hartree and \(a_0\) the bohr.

| \(u\) (eV) | \(\alpha(iu)\) (Å³) | \(u^2\alpha\)/limit |
|---:|---:|---:|
| 5 | 0.55754 | 0.1270 |
| 20 | 0.17429 | 0.6354 |
| 100 | 0.010529 | 0.9596 |
| 1000 | 0.00010965 | 0.9993 |

For example, at 20 eV, \(20^2\times0.17429/109.7248=0.6354\). The tail takes over only well above the first excitation energy, 10.204 eV.

**From two atoms to the integral**

Put the atoms a distance \(R\) apart along \(z\), far enough that their densities do not overlap, but with \(R\) small compared with \(c/\omega\) for the frequencies that matter, so that the Coulomb interaction may be taken as instantaneous. The leading coupling is

\[
V=\frac{x_1x_2+y_1y_2-2z_1z_2}{R^3}.
\]

Its mean value vanishes because neither atom has a dipole moment. In second order, each pair of excited levels is reached through \((p_x,p_x)\), \((p_y,p_y)\) and \((p_z,p_z)\), with squared weights \(1+1+4=6\). Thus \(E=-C_6/R^6\) with

\[
C_6=6\sum_{n,m}\frac{|z_{n0}|^2|z_{m0}|^2}{\omega_n+\omega_m}. \tag{6}
\]

To separate the atoms, use partial fractions for \(a,b>0\):

\[
\int_0^\infty\frac{du}{(a^2+u^2)(b^2+u^2)}
=\frac1{b^2-a^2}\left(\frac\pi{2a}-\frac\pi{2b}\right)=\frac{\pi}{2ab(a+b)} .
\]

The case \(a=b\) follows by continuity. Solving for \(1/(a+b)\) and inserting it in (6),

\[
C_6=\frac{12}\pi\int_0^\infty\left[\sum_n\frac{\omega_n|z_{n0}|^2}{\omega_n^2+u^2}\right]^2du
=\frac3\pi\int_0^\infty\alpha(iu)^2du ,
\]

because the bracket is \(\alpha(iu)/2\).

**The frequency integral**

Map the half-line onto \(-1<t<1\):

\[
u=u_s\frac{1+t}{1-t},\qquad du=\frac{2u_s}{(1-t)^2}\,dt ,
\]

with \(u_s=13.6057\) eV. Since \(\alpha^2\) falls as \(u^{-4}\), the transformed integrand vanishes as \((1-t)^2\) at \(t=1\). Gauss-Legendre quadrature in \(t\), with (5) solved at each node, gives

| nodes | \(C_6\) (eV Å⁶) |
|---:|---:|
| 4 | 3.90460 |
| 8 | 3.88335 |
| 16 | 3.88334 |
| 32 | 3.88334 |

Hence \(C_6=3.8833\) eV Å⁶, or \(6.4990\,E_ha_0^6\).

The double sum (6) can also be evaluated without a grid or a frequency integral. Diagonalizing \(D\) in 40 functions \(r^2e^{-r}L_k^{(4)}(2r)\), with \(L_k^{(4)}\) the associated Laguerre polynomials, replaces the continuum by discrete states. With \(|z_{n0}|^2=g_n^2/3\), the sum is again 3.88334 eV Å⁶.

High frequencies contribute little. By (4), the part of \(C_6\) from \(u>U\) is less than \((3/\pi)\int_U^\infty u^{-4}du=1/(\pi U^3)\). For \(U=100\) eV this is below 0.1 percent of \(C_6\).

**Why the one-pole formula is too high**

Your formula has the right ends but puts all the oscillator strength at one frequency. Let \(y_n=1/\omega_n^2\). Then

\[
\alpha(iu)=\sum_nf_n\,\frac{y_n}{1+u^2y_n},\qquad \sum_nf_n=1,\qquad \sum_nf_ny_n=\alpha(0).
\]

For \(u>0\) the function \(y/(1+u^2y)\) has second derivative \(-2u^2/(1+u^2y)^3<0\), so it is concave. The average of a concave function over a spread of \(y\) is less than its value at the average \(y\), which is Jensen's inequality:

\[
\alpha(iu)<\frac{\alpha(0)}{1+\alpha(0)u^2}.
\]

Your formula is therefore an upper bound at every \(u>0\). With \(\int_0^\infty du/(1+au^2)^2=\pi/(4\sqrt a)\), it gives

\[
C_6<\frac3\pi\,\alpha(0)^2\,\frac{\pi}{4\sqrt{\alpha(0)}}=\frac34\,\alpha(0)^{3/2},
\]

or 4.278 eV Å⁶. That is 10.2 percent above the computed \(C_6\). The excess comes from intermediate frequencies, where the spread of hydrogen's excitation energies lowers \(\alpha(iu)\) although both ends are fixed.
